# BSIM Effective Drain Voltage: Smoothing, Limits and Cancellation-Free Evaluation

## A zero that arithmetic can miss

Take a transistor with saturation voltage $S>0$ and no drain bias. The compact transistor models BSIM3 and BSIM4, called BSIM below, compute an effective drain voltage which, in this special case, reads

$$y=S-\tfrac12\left[(S-\delta)+\sqrt{(S-\delta)^2+4\delta S}\right],$$

where $\delta>0$ is a fixed smoothing voltage. The radicand is a perfect square,

$$(S-\delta)^2+4\delta S=S^2+2\delta S+\delta^2=(S+\delta)^2,$$

so the bracket is $(S-\delta)+(S+\delta)=2S$, and $y=S-S=0$. No drain bias gives no effective drain voltage and hence no current.

On a computer the square root is rounded, and the last operation subtracts from $S$ a number that may differ from $S$ in its last digit. For 10,000 random values of $S$ between 0.05 and 1 V, with $\delta=0.01$ V, double precision returned a nonzero $y$ in 6.8 % of the cases and a negative one in 1.7 %. The largest magnitude was $1.1\times10^{-16}$ V. That is tiny beside $S$, but infinitely large relative to the correct answer. The same subtraction spoils the result at small nonzero bias, where a test for zero bias gives no help.

## The function and its purpose

Let $V\ge0$ be the drain-source voltage. A current formula for the unsaturated channel holds up to $V=S$; beyond that the current is held near its value at $S$. The sharp rule is to insert $\min(V,S)$ into the formula, but the slope of the minimum jumps at $V=S$. If the formula still has a nonzero slope there, as for the short-channel transistor below, the slope of the current jumps too, which can hinder Newton iteration in a circuit solver. BSIM replaces the minimum by

$$y=S-\tfrac12(a+R),\qquad a=S-V-\delta,\qquad R=\sqrt{a^2+4\delta S}. \tag{1}$$

In the usual names, $V=V_{ds}$, $S=V_{dsat}$ and $y=V_{dseff}$. Until stated otherwise, $S$ does not depend on $V$. Negative bias is treated by exchanging source and drain.

### Removing the subtraction

Put $B=S+V+\delta$. Since $2S-a=B$, equation (1) is

$$y=\tfrac12(B-R). \tag{2}$$

Multiply and divide by $B+R$, which is positive:

$$y=\frac{B^2-R^2}{2(B+R)}.$$

The numerator follows from a difference of squares. Here $B-a=2(V+\delta)$ and $B+a=2S$, so

$$B^2-R^2=(B-a)(B+a)-4\delta S=4S(V+\delta)-4\delta S=4SV.$$

The radicand can also be expanded around $S-V$:

$$R^2=(S-V)^2-2\delta(S-V)+\delta^2+4\delta S=(S-V)^2+\delta(2S+2V+\delta).$$

Together these give

$$y=\frac{2SV}{S+V+\delta+R},\qquad R=\sqrt{(S-V)^2+\delta(2S+2V+\delta)}. \tag{3}$$

For $V\ge0$ the sums in (3) have no negative terms. The one subtraction, $S-V$, acts on input numbers and not on rounded intermediate results. The zero at $V=0$ is now a factor of the numerator, so a computer returns it as zero. Equation (3) is also symmetric under exchange of $S$ and $V$, which (1) conceals.

### Bounds and the saturation limit

Define the two gaps $p=S-y$ and $q=V-y$. By (2), $y$ is one root of a quadratic whose other root is $(B+R)/2$. The roots have sum $B$ and product $(B^2-R^2)/4=SV$, so

$$y^2-(S+V+\delta)y+SV=0.$$

Moving $\delta y$ to the right leaves a product on the left:

$$(S-y)(V-y)=\delta y,\qquad\text{or}\qquad pq=\delta y. \tag{4}$$

From (1), $p=(a+R)/2$, and this is positive because $R>|a|$. For $V>0$, equation (3) gives $y>0$, and then (4) gives $q=\delta y/p>0$. Therefore

$$0<y<\min(V,S)\qquad(V>0).$$

Add $\delta p$ to both sides of $pq=\delta y$ and use $y+p=S$:

$$p(q+\delta)=\delta S. \tag{5}$$

Since $q=V-S+p>V-S$, for $V>S$ we obtain

$$0<S-y<\frac{\delta S}{V-S+\delta}. \tag{6}$$

The right side tends to zero as $V\to\infty$, so $y\to S$. The approach is algebraic, like $1/V$, and at every finite bias $y$ remains below $S$.

There is a second limit, $\delta\to0$ at fixed $V$. Then $R\to|S-V|$ and

$$y\to\frac{2SV}{S+V+|S-V|}=\frac{SV}{\max(S,V)}=\min(S,V),$$

which is the sharp rule.

If $S$ depends on $V$, the bound (6) still holds at each bias with the value of $S$ at that bias. The gap vanishes at large $V$ if $S(V)$ stays bounded. Without such a condition it need not: for $S=V$, equation (5) becomes $p^2+\delta p=\delta S$, and $p$ grows without limit.

## Slopes and the price of smoothing

A circuit solver also needs derivatives. From $p=(a+R)/2$ and $V-S=q-p$,

$$R=2p-a=2p+(q-p)+\delta=p+q+\delta.$$

Differentiate (4) with respect to $V$, using $\partial p/\partial V=-y_V$ and $\partial q/\partial V=1-y_V$:

$$-q\,y_V+p(1-y_V)=\delta y_V\quad\Rightarrow\quad y_V=\frac{p}{p+q+\delta}=\frac pR.$$

The symmetry between $S$ and $V$ gives $y_S=q/R$. For the derivative with respect to $\delta$, both gaps change by $-y_\delta$, so $-(p+q)y_\delta=y+\delta y_\delta$ and $y_\delta=-y/R$.

For the curvature, write $y_V=\frac12(1+a/R)$. Because $\partial a/\partial V=-1$ and $\partial R/\partial V=-a/R$,

$$y_{VV}=\frac12\left(-\frac1R+\frac{a^2}{R^3}\right)=-\frac{R^2-a^2}{2R^3}=-\frac{2\delta S}{R^3}<0. \tag{7}$$

Thus $y$ rises and bends downward. At $V=0$ we have $p=S$ and $R=S+\delta$, so the initial slope is

$$y_V(0)=\frac{S}{S+\delta}, \tag{8}$$

not 1. Smoothing lowers the zero-bias channel conductance by the fraction $\delta/(S+\delta)$.

The gap below the sharp rule is $q$ for $V<S$, where it grows because $1-p/R>0$. For $V>S$ it is $p$, which falls. Its maximum is therefore at $V=S$, where $p=q$ and (5) reads $p^2+\delta p-\delta S=0$:

$$p_{\max}=\tfrac12\left(\sqrt{\delta^2+4\delta S}-\delta\right). \tag{9}$$

Reducing $\delta$ reduces both errors but sharpens the corner. For $\delta\le S$ the strongest curvature occurs where $a=0$, so $R=2\sqrt{\delta S}$ and (7) gives $|y_{VV}|=1/(4\sqrt{\delta S})$.

Exchanging source and drain continues $y$ to negative bias as an odd function. With the same constant $S$ on both sides, its slope is continuous at zero, but its second derivative jumps, since (7) does not vanish there. This matters if higher derivatives at zero bias are wanted, as in distortion calculations.

## Error analysis

### The problem is well conditioned

Is the loss of digits a property of the function or of the algorithm? The relative condition number for an input $x$ is $|x\,y_x/y|$, the factor by which a small relative change of $x$ is passed on to $y$.

A downward-bending function with $y(0)=0$ satisfies $y\ge Vy_V$, so the condition number for $V$ is at most 1. By symmetry the same is true for $S$. For $\delta$ it is $\delta/R\le1$, because $R=p+q+\delta$. The function does not amplify relative errors in any single input, and large errors must come from the order of operations.

### The direct form

Let $u$ be the unit roundoff, $2^{-53}=1.11\times10^{-16}$ in double precision. Each elementary operation returns its true result times $1+\epsilon$ with $|\epsilon|\le u$. Inputs are taken as given, terms in $u^2$ are dropped, and overflow and underflow are excluded. Multiplication by 2 or 4 is then free of error.

Evaluate (1) at $V=0$ with $S\ge\delta$. The difference $a=S-\delta$ carries a relative error $u$, its square $3u$, and the sum under the root at most $4u$. The root halves this and adds one rounding, giving $3u$. The absolute error of $\frac12(a+R)$ is then at most

$$\tfrac12\left[3u(S+\delta)+u(S-\delta)+2uS\right]=u(3S+\delta),$$

where the last term in the bracket is the rounding of the sum $2S$. The final subtraction, between nearly equal numbers, adds no error but exposes this one. At small $V$ the absolute error remains of order $uS$ while $y\approx VS/(S+\delta)$. The relative error is thus of order

$$\frac{u(S+\delta)}{V}.$$

It grows as the bias falls.

### The stable form

Now count the operations in (3).

- $S-V$ has error $u$, and its square $2u+u=3u$.
- $S+V$ has error $u$; adding $\delta$ to its double gives $2u$; multiplying by $\delta$ gives $3u$.
- The sum of these two nonnegative terms has error $4u$, and its root $2u+u=3u$.
- $S+V+\delta$ has error $2u$. Adding $R$ gives at most $3u+u=4u$.
- The numerator contributes $u$ and the division $u$.

The total is

$$\left|\frac{\Delta y}{y}\right|\le 6u \tag{10}$$

to first order, for any $V>0$ within the assumptions.

### The gaps need their own formulas

An accurate $y$ does not make $S-y$ accurate. When $V\gg S$ the two are nearly equal, and subtraction magnifies the relative error by about $S/p$. The derivative $p/R$ would inherit this loss. Use instead

$$p=\begin{cases}(a+R)/2,&a>0,\\[2pt] 2\delta S/(R-a),&a\le0,\end{cases}$$

where the second line follows from $(R+a)(R-a)=4\delta S$. Exchanging $S$ and $V$ gives $q$, with $b=V-S-\delta$ in place of $a$.

Both $|S-V|$ and $|a|$ are at most $R$, so the two subtractions in $a$ cause an absolute error of at most $2uR$. The root adds $3uR$. Since $R+|a|\ge R$, the sum has a relative error of at most $5u$, or $6u$ after its own rounding. The second line needs one more product and one division, so the gaps are good to $8u$.

The complete algorithm is short (`sqrt` is taken from Python's `math` module):

```python
def effective_voltage(V, S, delta):  # V >= 0; S, delta > 0
    s, d = S + V, S - V
    R = sqrt(d*d + delta*(2*s + delta))
    y = 2*S*V / (s + delta + R)
    a, b = d - delta, -d - delta
    p = (a + R)/2 if a > 0 else 2*delta*S/(R - a)
    q = (b + R)/2 if b > 0 else 2*delta*V/(R - b)
    return y, p/R, q/R               # y, dy/dV, dy/dS
```

If $S$ depends on $V$, the total derivative is $p/R+(q/R)\,dS/dV$.

### Measured errors

The definition (1), evaluated with 60 digits, serves as reference. On 3000 random points, with $V$ from $10^{-15}$ to $10^3$ V, $S$ from about 0.03 to 1 V and $\delta$ from $10^{-4}$ to 0.1 V, the largest relative error of the stable $y$ was $2.97u$. For $p$ and $q$ it was $3.32u$ and $2.91u$. All lie inside the derived bounds. The direct form reached a relative error of 12 %.

For the transistor treated below, with $S=0.2732$ V and $\delta=0.01$ V, the relative errors are:

| Precision | $V$ (V) | Direct | Stable |
|---|---:|---:|---:|
| double | $10^{-15}$ | $3.6\times10^{-2}$ | $1.8\times10^{-16}$ |
| double | $10^{-9}$ | $6.8\times10^{-8}$ | $5.4\times10^{-17}$ |
| double | $1$ | $1.4\times10^{-17}$ | $1.4\times10^{-17}$ |
| single | $10^{-6}$ | $1.1\times10^{-2}$ | $8.9\times10^{-8}$ |

The first entry can be traced. Double-precision numbers between 1/4 and 1/2 are spaced by $u/2=5.55\times10^{-17}$, and the direct result, a difference of two such numbers, is a multiple of this spacing. The true value is $0.9647\times10^{-15}$ V, or 17.4 spacings. An error of 3.6 % corresponds to a returned value of 18 spacings.

In double precision the resulting absolute current error is negligible for most circuit purposes. The stable form matters when ratios such as $y/V$, logarithms or signs are used near zero bias, and in single precision, where the error is already 1 % at one microvolt.

## A short-channel transistor

### Core current and saturation voltage

Let $v$ be the channel voltage at position $x$, and take the mobile sheet charge as $C_{ox}V_{gt}(1-Av/G)$. Here $V_{gt}$ is the gate overdrive, $A$ the bulk-charge factor and $G=V_{gt}+2kT/e$. The carrier speed is $\mu E/(1+E/E_s)$ for $E=dv/dx$ up to $E_s=2v_{sat}/\mu$, where it reaches $v_{sat}$. Current continuity gives

$$I\left(1+\frac1{E_s}\frac{dv}{dx}\right)=W\mu C_{ox}V_{gt}\left(1-\frac{Av}{G}\right)\frac{dv}{dx}.$$

Integrate over the channel length $L$, with $v$ running from 0 to $y$, and set $F=E_sL$:

$$I(y)=K\,\frac{y\,[1-Ay/(2G)]}{1+y/F},\qquad K=\mu C_{ox}V_{gt}\frac WL. \tag{11}$$

At saturation this equals $Wv_{sat}$ times the charge at the drain end. With $v_{sat}=\mu E_s/2$, multiplying the equality by $2L(1+S/F)/(W\mu C_{ox}V_{gt})$ gives

$$(F+S)\left(1-\frac{AS}{G}\right)=2S-\frac{AS^2}{G}.$$

The terms in $S^2$ cancel, leaving $F=S(1+AF/G)$, or

$$S=\frac{FG}{AF+G}. \tag{12}$$

### Numbers

Choose rough values for a 65 nm-class bulk silicon n-channel transistor at 300 K: $L=60$ nm, $W=1$ µm, oxide thickness 1.8 nm, $\mu=200$ cm²/Vs, $v_{sat}=10^7$ cm/s, $V_{gt}=0.5$ V, $A=1.1$ and $\delta=0.01$ V. Then $E_s=0.1$ MV/cm, $F=0.6$ V and $G=0.5517$ V, so

$$S=\frac{0.6\times0.5517}{1.1\times0.6+0.5517}=0.2732\ \text{V}.$$

At $V=1$ V, $R=0.7442$ V and

$$y=\frac{2\times0.2732\times1}{1.2832+0.7442}=0.2695\ \text{V}.$$

The gap to saturation is 3.69 mV, just inside the bound of 3.71 mV from (6). At $V=S$ the gap is much larger, 47.5 mV. The zero-bias conductance is low by 3.5 %, from (8).

With $C_{ox}=1.918$ µF/cm², $K=3.20$ mA/V and (11) gives 0.435 mA. (This $C_{ox}$ ignores the depth of the inversion layer, 1 to 1.5 nm, which for a physical oxide of 1.8 nm lowers the capacitance by about a fifth.) Inserting $S$ instead of $y$ gives 0.437 mA, so smoothing lowers the current by 0.4 %. It also adds an output conductance, because $dI/dy$ does not vanish at saturation in this model:

$$\frac{dI}{dy}=K\,\frac{1-Ay/G-Ay^2/(2GF)}{(1+y/F)^2}=0.52\ \text{mS}.$$

Multiplication by $p/R=0.00496$ gives 2.6 µS.

Is that significant? Beyond the saturation point the channel shortens. Balancing flux in a layer of junction depth $x_j=30$ nm gives $v''=(v-S)/\ell^2$, with $\ell^2=(\epsilon_{Si}/\epsilon_{ox})t_{ox}x_j$ and $\ell=12.7$ nm. Starting from field $E_s$, the solution is $v-S=E_s\ell\sinh(x/\ell)$. The voltage $v$ reaches 1 V after $\Delta L=31$ nm, with peak field $E_m=0.58$ MV/cm. If the current varied as $1/L$, shortening would add, to first order in $\Delta L/L$, a conductance $I/(LE_m)=125$ µS, which is the value printed by the program. Velocity saturation weakens the dependence on length. The saturated current is $Wv_{sat}C_{ox}V_{gt}(1-AS/G)$, and by (12) $1-AS/G=G/(AE_sL+G)$, so a small relative change of $L$ changes the current by only $AF/(AF+G)=0.54$ times as much. This leaves about 70 µS, still more than twenty times the smoothing term. As $\Delta L$ is 52 % of $L$, this is an order of magnitude, not a prediction: evaluating $S$ and the saturated current at the shortened length $L-\Delta L$ instead gives 0.62 mA and about 130 µS.

### Beside the real device

High-performance transistors of this class have shorter channels, roughly 35 nm, and thinner oxides than assumed here; the values chosen are nearer to a low-leakage design. Channel shortening is a serious omission, so 0.435 mA is a core-model value; within this rough model shortening alone raises it by about 40 %, and by about 80 % together with the threshold shift considered below. At this current a rough series resistance of 200 Ω would drop 87 mV, also not small beside $S$; the part of the drop at the source would in turn lower the current.

With the other inputs held fixed, a drain-induced threshold shift of 0.1 V per volt raises $S$ to 0.30 V. A channel at 400 K, with mobility falling as $T^{-1.5}$, raises it to 0.33 V. Degeneracy, estimated with one subband, multiplies the thermal term by 1.9 and gives 0.29 V. This is an upper estimate: with higher subbands and the other valleys occupied, the factor is 1.5 to 1.8 for body doping from $5\times10^{17}$ to $5\times10^{18}$ cm⁻³, and $S$ is 0.28 V. The mean free path is about 8 nm, or 14 % of $L$, in a nondegenerate estimate, and longer when degeneracy is included. Local drift transport is therefore approximate.

Gate leakage at a generous 10 A/cm² (a tunnelling estimate for 1.8 nm of SiO₂ gives roughly 0.1 to 2 A/cm²) is 6 nA, negligible here. One volt across the whole oxide would give 5.6 MV/cm, below a rough breakdown field of 10 MV/cm. The drain field exceeds the rough bulk breakdown field of silicon, 0.3 MV/cm, but the voltage dropped there, 0.73 V, and even the whole drain bias, 1 V, is below the 1.1 V gap. This suppresses pair creation without excluding it: carriers enter the region already heated by the drop across the channel, and the high-energy tail of their distribution can still ionize, giving a small substrate current that is left out here.

These corrections alter the $S$ or $V$ supplied to the smoothing function, or the currents at the terminals. They do not alter the bounds (6) and (10), which hold for whatever positive $S$ and $V$ are supplied, with $V>S$ in the case of (6). The full numerical output follows.

## Computed values

```
T = 300 K, L = 60 nm, W = 1 um
oxide 1.8 nm, junction depth 30 nm
mobility 200 cm2/Vs, vsat 1.0e+07 cm/s
Vgst 0.5 V, A 1.1, delta 0.01 V, Vds 1.0 V
kT/q = 25.852 mV, G = 0.55170 V
Cox = 1.9184 uF/cm2
Esat = 0.100 MV/cm, Esat L = 0.6000 V
Vdsat = 0.273188 V
root at Vds = 0.744191 V
Vdseff = 0.269498 V, Vdsat - Vdseff = 3.6892 mV
gap bound at this Vds = 3.7077 mV
gap at Vds = Vdsat: 47.506 mV
initial slope = 0.964688, loss = 3.531 %
slope dVdseff/dVds at Vds = 0.004957
current smooth 0.43485 mA, sharp 0.43674 mA
current change by smoothing = -0.431 %
artificial conductance = 2.581 uS
random grid: 3000 points, u = 1.110e-16
max rel. error stable Vdseff = 2.97 u
max rel. error stable gap to Vdsat = 3.32 u
max rel. error stable gap to Vds = 2.91 u
max rel. error direct Vdseff = 1.23e-01
largest condition number on grid = 1.0000
Vds = 0: direct nonzero in 6.8 % of 10000 cases
Vds = 0: negative in 1.7 %
Vds = 0: largest |direct| = 1.11e-16 V
example, relative errors: Vds (V), direct, stable
  float64 1e-15  3.58e-02  1.79e-16
  float64 1e-12  1.55e-05  5.01e-17
  float64 1e-09  6.84e-08  5.39e-17
  float64 1e-06  1.17e-11  3.44e-17
  float64 1e-03  2.82e-14  1.81e-16
  float64 1e+00  1.42e-17  1.42e-17
  float32 1e-06  1.14e-02  8.89e-08
  float32 1e-03  1.55e-05  2.05e-09
  float32 1e+00  2.81e-08  2.81e-08
neglected effects (rough inputs)
barrier lowering 0.1 V/V: Vdsat 0.2981 V
400 K, mobility 129.9 cm2/Vs: Vdsat 0.3316 V
screening length 12.73 nm
shortening 31.09 nm = 51.8 % of L
first-order shortening conductance 125.0 uS
series 200 ohm: drop 87.0 mV
sheet density 5.99e+12 /cm2, Einstein ratio 1.901
Vdsat with degenerate thermal term 0.2853 V
mean free path 8.38 nm = 14.0 % of L
gate leakage at 10 A/cm2: 6.00 nA
oxide field bound for 1 V gate: 5.56 MV/cm
peak drain field 0.580 MV/cm
```
